Critical thickness of a polar LaAlO3 film on SrTiO3(001)

**The system and the data**

A film of LaAlO3 grows on the TiO2-terminated (001) face of SrTiO3. With formal ionic charges the planes of the substrate, SrO and TiO2, are neutral. The film is a sequence of planes (LaO)⁺ and (AlO2)⁻, which starts with LaO at the interface and ends with AlO2 at the surface. Each plane carries one elementary charge, positive or negative, per cell area a².

The z axis points out of the substrate. The film fills 0 < z < d and has N cells of height c, so that d = Nc. In each cell the LaO plane lies at height c/4 and the AlO2 plane at 3c/4, measured from the bottom of the cell. The symbol e is positive, so an electron has charge −e.

Take a = c = 3.9 Å and a static relative permittivity εr = 25 for the film. The band gaps are about 3.2 eV for SrTiO3 and about 5.6 eV for LaAlO3. The valence edges of the two materials are level when there is no field. All these inputs are rough.

Assume that the faces are clean, abrupt and stoichiometric, that the film responds linearly, and that the electric field vanishes in the vacuum and deep in the substrate.

**Part (a). The field of the unrelaxed planes**

*Question.* Hold all ions and electrons of the film in the arrangement they have in bulk LaAlO3 at zero field. Find the field between the planes and its average over a cell. Which charge per cell area sets the average?

*Answer.* Write σ = e/a² for the size of the charge per area of one plane. Gauss's law says that the field along z rises by (charge per area)/ε0 when a charged plane is crossed in the direction of increasing z.

The substrate planes are neutral and the field deep in the substrate is zero, so the field is zero just below the film. Crossing the first LaO plane raises it to σ/ε0. Crossing the AlO2 plane above it lowers it by σ/ε0, back to zero. The next cell repeats the pattern:

E = σ/ε0 between LaO and the AlO2 above it,

E = 0 between AlO2 and the LaO above it.

After the last AlO2 plane the field is zero, as the condition in the vacuum requires. Each of the two kinds of gap takes up half of the cell height, so the average is

E_bare = (1/c) [ (σ/ε0)(c/2) + 0·(c/2) ] = σ/(2ε0) = e/(2a²ε0).

The average field is that of half an elementary charge per cell area, although each plane carries a whole one. With formal charges, the half comes from averaging over a field that is present in half of each cell. Covalent bonding makes the static charge of a real plane smaller than e, but it also changes the charges of the end planes, and for an inversion-symmetric insulating bulk the charge that sets the mean field stays e/2. Static plane charges must therefore not be inserted in place of the formal ones. It is positive, so the field points from the interface to the surface.

With the given cell edge,

σ = e/a² = 1.053 C/m², σ/2 = 0.527 C/m²,

E_bare = 5.95 V/Å.

Over one cell this is a drop of 5.95 × 3.9 = 23.2 V, far more than any gap in the problem. The frozen arrangement is therefore not a usable description of the film, and its response must be included.

**Part (b). Screening**

*Question.* Now let the electrons and ions of the film respond. Find the mean field E and the potential drop V₁ across one cell.

*Answer.* The polarization P is the dipole moment per volume. Its value P₀ in the frozen arrangement follows from the planes of one cell. Per unit area, the dipole moment is the sum of charge times height:

σ(c/4) − σ(3c/4) = −σc/2.

Division by the cell height gives

P₀ = −σ/2.

The sign is negative because the negative plane lies above the positive one. The cell has to be chosen so that whole cells fill the film from interface to surface. A cell that started with AlO2 would leave unpaired planes at the two ends, and their charge would have to be added separately.

The response of the film adds a polarization proportional to the mean field, by the definition of εr:

P = P₀ + ε0(εr − 1)E.

The displacement field is D = ε0E + P. There is no free charge at either face as long as the film is insulating, so D is the same inside the film as outside, where it is zero. Hence

0 = ε0E − σ/2 + ε0(εr − 1)E = ε0εrE − σ/2,

and therefore

E = σ/(2ε0εr) = e/(2a²ε0εr).

For εr = 1 this returns the result of part (a). The numbers are

E = 5.95/25 = 0.238 V/Å,

V₁ = Ec = 0.238 × 3.9 = 0.93 V.

It is the static permittivity that enters, with the ionic displacements included, because the ions have time to relax. The numerical check tests this point on a model in which the charged planes are tied to their sites by springs. It finds the permittivity from the response to an added D, and then the charge that accounts for the drop at D = 0. For three different stiffnesses this charge is 0.5000 e per cell area. The model tests the bookkeeping; it is not a picture of the real displacements.

**Part (c). The gap to be bridged**

*Question.* The drop grows with thickness. Between which two band edges do electrons first pass, and what condition on Ed marks the onset?

*Answer.* The field points outward, so the electric potential falls from interface to surface by Ed. The energy of an electron is −e times the potential, and it therefore rises outward by eEd. The highest valence states of the film are those at its surface.

Measure energies from the valence edge of SrTiO3, whose bands are flat because there is no field in the substrate. Let δ be the depth of the LaAlO3 valence edge below that of SrTiO3 when there is no field. At the surface, the film's valence edge lies at

−δ + eEd.

Two sets of empty states are available near the interface. The conduction edge of SrTiO3 lies at G_S, the gap of the substrate. The conduction edge of LaAlO3 at the interface lies at −δ + G_L, where G_L is the gap of the film. The surface valence edge reaches them when

eEd = G_S + δ (substrate),

eEd = G_L (film).

The first condition is met at the smaller thickness if G_S + δ < G_L. Here δ = 0, and 3.2 eV is less than 5.6 eV, so the electrons go to the substrate. The gap to be bridged is

Δ = G_S + δ = 3.2 eV,

and the onset is at eEd = Δ. The electrons leave the surface of the film and arrive on the substrate side of the interface.

**Part (d). The critical thickness**

*Question.* Derive the critical thickness d_c and evaluate it. What is the smallest whole number of cells for which the film conducts in this model?

*Answer.* Insert the field of part (b) into the condition eEd_c = Δ:

e · e d_c/(2a²ε0εr) = Δ.

Solving for the thickness gives

d_c = 2a²ε0εrΔ/e².

In numbers it is easiest to divide the gap, expressed in volts, by the field:

d_c = 3.2 V / (0.2379 V/Å) = 13.45 Å, or about 1.3 nm.

In units of the cell height,

N_c = d_c/c = 13.45/3.9 = 3.45.

A film with complete cells cannot have this thickness. With three cells the drop is 2.78 V, which is less than the 3.2 V needed. With four cells it would be 3.71 V, which is more. The first conducting film has four unit cells.

Screening is decisive here. Without it, N_c would be smaller by the factor εr, which gives 3.45/25 = 0.14, and even a single cell would be far beyond the threshold.

**Part (e). How much charge moves**

*Question.* Let s electrons per cell area pass from the surface to the interface, and treat the transferred charges as thin sheets at z = 0 and z = d. Find the value of s that minimizes the energy, and the drop that remains. Evaluate s for four cells. Neglect the energy needed to fill the bands and to confine the electrons.

*Answer.* The transfer places a charge −sσ per area at the interface and +sσ per area at the surface. Crossing the interface sheet from below changes D from zero to −sσ, and the surface sheet brings it back to zero. Inside the film, then,

−sσ = ε0εrE − σ/2,

E(s) = (σ/ε0εr)(1/2 − s).

The transferred charge weakens the field, and s = 1/2 would remove it.

Consider the energy U per cell area when a further small amount ds is moved. Lifting an electron across the gap costs Δ, while the potential drop returns eE(s)d. With σ = e/a²,

dU/ds = Δ − eE(s)d = Δ − A(1/2 − s), where A = e²d/(a²ε0εr).

Integration from zero to s gives

U(s) − U(0) = sΔ + (A/2)[ (1/2 − s)² − 1/4 ].

The second derivative is A > 0, so U has a single minimum. Electrons can be moved only in one direction, since the film's surface valence band starts full and the substrate's conduction band starts empty. This means s ≥ 0.

At s = 0 the slope is Δ − A/2 = Δ − e²d/(2a²ε0εr). It is positive for d < d_c, and then the minimum allowed is at s = 0: the film stays insulating. The slope changes sign at d = d_c, which confirms the threshold of part (d) from the energy.

For d > d_c, setting dU/ds = 0 gives

1/2 − s = Δ/A = Δa²ε0εr/(e²d) = d_c/(2d),

where the last step uses Δa²ε0εr/e² = d_c/2. Therefore

s = (1/2)(1 − d_c/d).

The remaining drop follows from the same condition, because dU/ds = 0 means eE(s)d = Δ:

E(s)d = Δ/e = 3.2 V.

Beyond the threshold the drop stays at this value, and the field falls as 1/d.

For four cells,

s = (1/2)(1 − 3.45/4) = 0.069 electrons per cell area.

Division by a² gives a density of 4.5 × 10¹³ cm⁻². This value is sensitive to the idealizations, because the excess drop at four cells is only 0.5 V; parts (f) and (g) give the size of the shifts. Half an electron per cell area would be 3.3 × 10¹⁴ cm⁻², about seven times as much. The half electron of part (a) sets the field before the transfer; it is not the density that appears at the threshold. The transferred charge grows slowly, to 0.155 at five cells, 0.213 at six and 0.356 at twelve, and approaches 1/2 as d → ∞.

As a function of a continuous thickness, s would start from zero at d_c. The first conducting film has a finite s because its thickness, four cells, already exceeds 3.45 cells.

The program tests these results for films of one to twelve cells by minimizing an energy that is summed explicitly over all pairs of charged planes.

**Part (f). How firm is the number?**

*Question.* Over what ranges of Δ and of εr, each varied alone, does the model still give the whole number found in part (d)? What happens if the film cell is only 3.7 Å high, if δ = 0.3 eV, or if the gap of LaAlO3 is used in place of Δ?

*Answer.* From part (d),

N_c = 2a²ε0εrΔ/(e²c).

It is proportional to Δ and to εr, and inversely proportional to c at fixed a. Charge moves when N > N_c, so the first conducting film has four cells if

3 ≤ N_c < 4.

For the gap, N_c = Δ/(eV₁) with V₁ = 0.928 V. The limits are

3 × 0.928 = 2.78 eV and 4 × 0.928 = 3.71 eV.

For the permittivity, scaling from N_c = 3.45 at εr = 25 gives

25 × 3/3.45 = 21.7 and 25 × 4/3.45 = 29.0.

A permittivity of 30 would already give five cells. The whole number thus looks firmer than it is: the answer changes once the input εr falls by more than about 13 % or rises by about 16 %.

The shorter cell leaves d_c unchanged, since c does not enter it, but more cells fit into the same thickness:

N_c = 13.45/3.7 = 3.63, first conducting film: four cells.

The valence offset raises the gap to be bridged to 3.2 + 0.3 = 3.5 eV:

N_c = 3.5/0.928 = 3.77, first conducting film: four cells.

With the sheets at z = 0 and z = d, each change alone leaves the answer at four. Together they multiply, 3.63 × 3.5/3.2, which is just below 4, so there is little room left for a further increase.

The position of the sheets is itself uncertain by a fraction of a cell. The highest valence states sit on the last AlO2 plane, at d − c/4. If the holes are placed there and the electrons at z = 0, with δ still defined at zero mean field, then d is replaced by d − c/4 and N_c rises by 1/4 to 3.70. The first conducting film still has four cells, but s at four cells falls to 0.040, the gap window moves to 2.55–3.48 eV, and δ = 0.3 eV alone then gives five cells.

With the LaAlO3 gap,

N_c = 5.6/0.928 = 6.03, first conducting film: seven cells.

This choice is wrong for the reason given in part (c): the electrons find empty states in the substrate before the film's own conduction band comes within reach.

**Part (g). What agreement with experiment would show**

*Question.* Conduction is observed to set in at about four cells. Does this establish that electrons pass from the surface valence band to the substrate? Name the main omissions of the estimate and, where the model allows it, the direction of their effect.

*Answer.* It does not. Consider a different source of electrons: oxygen vacancies that form at the surface of the film. Each leaves a positive charge at the surface and releases electrons, which can go to the interface. Let Δ_v be the energy cost per released electron at zero field, with the electron placed at the conduction edge of SrTiO3. The charges end up on the same two faces as before, so the potential drop returns the same energy eEd per electron. The slope at s = 0 becomes

dU/ds = Δ_v − eEd,

and the threshold is that of part (d) with Δ replaced by Δ_v. If Δ_v < Δ, vacancies form before the bands meet and pre-empt the electronic transfer. If Δ_v also lies between 2.78 and 3.71 eV, the first conducting film again has four cells, as long as entropy is neglected. The configurational entropy of dilute vacancies softens the threshold: with two surface oxygen sites per cell and Δ_v = 2.9 eV, a three-cell film in equilibrium holds about 3 × 10¹¹ electrons per cm² at 300 K and about 1 × 10¹³ at 1000 K, against about 8 × 10¹³ for four cells. Counting cells cannot then tell the two mechanisms apart. The same argument applies to adsorbates that give up electrons at the surface.

Other omissions change the numbers within the electronic mechanism:

- The permittivity is taken as constant. This is a strong assumption here: the field is 24 MV/cm and the induced polarization ε0(εr − 1)E is about 0.5 C/m², the size of a ferroelectric polarization. If the response weakens at strong field, the field in the film, fixed by ε0E + P − P₀ = σ/2, is larger than 0.24 V/Å. What enters d_c is then the ratio (ε0E + P − P₀)/(ε0E) at that larger field, and the weak-field value overestimates d_c by the factor by which it exceeds this ratio.
- The transferred electrons are confined by the field that the transfer itself creates in the substrate, and their lowest level lies above the conduction edge at the interface. This extra cost vanishes as s → 0, since the substrate bands are flat before any transfer, so d_c is unchanged. Beyond the threshold the cost that adds to Δ is the Fermi level of the electrons above the conduction edge at the interface, that is, the lowest level plus the energy of band filling; filling the hole bands at the surface adds a similar term. This raises the remaining drop and lowers s. For a substrate permittivity between 80 and 300, typical Ti 3d masses and a hole mass near the free-electron value, these terms together amount to roughly 0.09–0.13 eV at four cells and lower s by roughly 19–25 %.
- The transferred electrons spread into the substrate instead of forming a thin sheet. This is not a further correction to be added to the previous one: the Fermi level described there, measured from the conduction edge at the interface, already includes the potential energy of the electrons that lie deeper in the substrate.
- Exchange of cations across the interface changes the charges of the planes, so that the stack assumed in part (a) no longer applies. The model gives no general direction for this effect.

What the estimate does establish is a matter of scale. Half an elementary charge per cell area, screened by a permittivity of about 25, produces a drop of roughly 0.9 V per cell, and a gap of about 3 eV is then bridged within a few cells. An ideal film much thicker than this cannot stay insulating in this model, and some form of charge compensation has to occur.

Table of computed values

```
in-plane cell edge a = 3.9 angstrom
film cell height c = 3.9 angstrom
relative permittivity = 25
gap to be bridged = 3.2 eV
plane charge e/a^2 = 1.053 C/m^2
half of it = 0.527 C/m^2
unscreened field = 5.95 V/angstrom
screened field = 0.2379 V/angstrom
unscreened drop per cell = 23.2 V
screened drop per cell = 0.928 V
critical thickness = 13.45 angstrom
critical thickness = 1.345 nm
critical number of cells = 3.45
first conducting film = 4 cells
critical cells without screening = 0.14
spring model: permittivity 5.71, acting charge 0.5000 e per cell area
spring model: permittivity 10.00, acting charge 0.5000 e per cell area
spring model: permittivity 25.00, acting charge 0.5000 e per cell area
N=1: drop without transfer 0.93 V, transfer 0.000 e per cell area
N=2: drop without transfer 1.86 V, transfer 0.000 e per cell area
N=3: drop without transfer 2.78 V, transfer 0.000 e per cell area
N=4: drop without transfer 3.71 V, transfer 0.069 e per cell area
N=5: drop without transfer 4.64 V, transfer 0.155 e per cell area
N=6: drop without transfer 5.57 V, transfer 0.213 e per cell area
transfer at N=12: 0.356 e per cell area
drop at N=4 after transfer = 3.20 V
electron density at N=4 = 4.53e+13 cm^-2
density of half an electron per cell = 3.29e+14 cm^-2
wrong gap (LaAlO3) = 5.6 eV
critical cells with wrong gap = 6.03
first conducting film, wrong gap = 7 cells
shorter cell height = 3.7 angstrom
critical cells, shorter cell = 3.63
first conducting film, shorter cell = 4 cells
trial valence offset = 0.3 eV
critical cells with offset = 3.77
first conducting film with offset = 4 cells
answer four for gap from 2.78 to 3.71 eV
answer four for permittivity from 21.7 to 29.0
```
